# Why a Resistive Load Cancels Electrothermal Feedback at Half Supply: a numerical check

```python
# Result under test: a transistor fed through a linear resistor has zero
# first-order electrothermal feedback when its voltage is half the supply.
# I: current, V: transistor voltage, U: supply, R: load, P = I*V: heat.
# T = ambient + RTH*P. Loop gain G = RTH*s*(2V-U), where s is the slope of
# current with temperature along the load line at fixed base-emitter bias.
# Predicted: dT/d(ambient) = 1/(1-G), static/isothermal gm = 1/(1-G).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, fsolve

KB = sc.k / sc.e          # eV/K
U, R, RTH, AMBIENT = 5.0, 1000.0, 4000.0, 300.0
GAP, IS300 = 1.2, 1e-17   # eV, A: rough silicon junction values
EARLY = 50.0              # V


def junction_current(T, vbe):
    return IS300 * (T / 300)**3 * np.exp(
        -GAP / KB * (1 / T - 1 / 300) + vbe / (KB * T))


def bias_for(current, T):
    return KB * T * np.log(current / junction_current(T, 0.0))


def log_slope(T, vbe):
    return (3 + (GAP - vbe) / (KB * T)) / T


def make_circuit(drop, early=None, extra=lambda i: 0.0):
    """Return current(T, vbe) and heat(T, vbe) for a load voltage drop(i)."""
    def current(T, vbe):
        ideal = junction_current(T, vbe)
        if early is None:
            return ideal
        return brentq(lambda i: i - ideal * (1 + (U - drop(i)) / early),
                      0.0, 1.2 * ideal, xtol=1e-17, rtol=1e-15)

    def heat(T, vbe):
        i = current(T, vbe)
        return i * (U - drop(i)) + extra(i)
    return current, heat


def linear_flow(T, ambient):
    return (T - ambient) / RTH


def settle(circuit, vbe, ambient, guess, flow=linear_flow):
    return brentq(lambda T: flow(T, ambient) - circuit[1](T, vbe),
                  guess - 2, guess + 2, xtol=1e-12, rtol=1e-15)


def ambient_response(circuit, vbe, T, flow=linear_flow, ambient=None):
    if ambient is None:
        ambient = T - RTH * circuit[1](T, vbe)
    h = 0.005
    return (settle(circuit, vbe, ambient + h, T, flow)
            - settle(circuit, vbe, ambient - h, T, flow)) / (2 * h)


def gm_ratio(circuit, vbe, T, flow=linear_flow):
    dv = 1e-5
    up = settle(circuit, vbe + dv, AMBIENT, T, flow)
    down = settle(circuit, vbe - dv, AMBIENT, T, flow)
    current = circuit[0]
    static = current(up, vbe + dv) - current(down, vbe - dv)
    fixed_T = current(T, vbe + dv) - current(T, vbe - dv)
    return static / fixed_T


def resistor(i):
    return R * i


def operating_point(fraction, early=None):
    v = fraction * U
    i = (U - v) / R
    T = AMBIENT + RTH * i * v
    factor = 1.0 if early is None else 1 + v / early
    vbe = bias_for(i / factor, T)
    output_conductance = 0.0 if early is None else i / (early + v)
    slope = i * log_slope(T, vbe) / (1 + R * output_conductance)
    return v, i, T, vbe, slope, RTH * slope * (2 * v - U)


print(f"supply {U:.1f} V, load {R:.0f} ohm, ambient {AMBIENT:.0f} K")
print(f"thermal resistance {RTH:.0f} K/W, gap parameter {GAP:.2f} eV")
print(f"saturation current at 300 K: {IS300:.1e} A")

# Solved nonlinear circuit against the loop-gain formula.
for early in (None, EARLY):
    circuit = make_circuit(resistor, early)
    for fraction in (0.20, 0.35, 0.50, 0.65, 0.80):
        v, i, T, vbe, slope, G = operating_point(fraction, early)
        response = ambient_response(circuit, vbe, T)
        ratio = gm_ratio(circuit, vbe, T)
        assert abs(response * (1 - G) - 1) < 2e-4
        assert abs(ratio * (1 - G) - 1) < 2e-4
        if early is None:
            print(f"V={v:.2f} V I={i*1e3:.2f} mA P={i*v*1e3:.2f} mW "
                  f"T={T:.1f} K G={G:+.3f} dT/dTa={response:.4f} "
                  f"gm ratio={ratio:.4f}")
        elif fraction == 0.50:
            print(f"with Early voltage {early:.0f} V, half supply: "
                  f"dT/dTa={response:.5f}, gm ratio={ratio:.5f}")
            print(f"Early effect multiplies current slope by "
                  f"{1/(1+R*i/(early+v)):.3f}")

scan = np.linspace(0.1, 0.95, 851)
gains = np.array([operating_point(x)[5] for x in scan])
print(f"largest loop gain on load line {gains.max():.3f} "
      f"at V={scan[gains.argmax()]*U:.2f} V")

# The half-supply point and its second-order response.
v, i, T, vbe, slope, G = operating_point(0.5)
loaded = make_circuit(resistor)
peak = i * v
print(f"half-supply bias V_BE {vbe:.4f} V, temperature rise {T-AMBIENT:.2f} K")
print(f"relative current slope {100*slope/i:.3f} %/K")
print(f"current slope at fixed bias {slope*1e3:.4f} mA/K")
trial = np.linspace(0, U / R, 2001)
trial_heat = trial * (U - R * trial)
assert abs(trial[trial_heat.argmax()] - i) < U / R / 2000
for change in (-0.1, 0.1):
    changed = i * (1 + change)
    heat = changed * (U - R * changed)
    assert abs(heat - peak + R * (changed - i)**2) < 1e-14
    print(f"current change {100*change:+.0f} %: heat change "
          f"{100*(heat/peak-1):+.2f} %")
h = 0.05
curvature = (settle(loaded, vbe, AMBIENT + h, T)
             + settle(loaded, vbe, AMBIENT - h, T) - 2 * T) / h**2
predicted_curvature = -2 * RTH * R * slope**2
assert abs(curvature / predicted_curvature - 1) < 5e-3
print(f"second derivative d2T/dTa2: {curvature:.4f} 1/K")
for shift in (-1.0, 1.0):
    new_T = settle(loaded, vbe, AMBIENT + shift, T + shift)
    assert new_T - T < shift
    print(f"ambient change {shift:+.0f} K: transistor change {new_T-T:+.3f} K")

# Same V and I, but a load with constant voltage drop: feedback remains.
constant = make_circuit(lambda current: U / 2)
fixed_gain = RTH * slope * v
print(f"loop gain at fixed {v:.1f} V: {fixed_gain:.3f}")
for name, circuit, gain in (("resistive load", loaded, 0.0),
                            ("fixed voltage", constant, fixed_gain)):
    start = 1e-3
    run = solve_ivp(
        lambda t, y: AMBIENT + RTH * circuit[1](y, vbe) - y,
        (0, 1), [T + start], rtol=1e-11, atol=1e-11)
    growth = (run.y[0, -1] - T) / start
    assert run.success and abs(growth / np.exp(gain - 1) - 1) < 1e-3
    print(f"{name}: disturbance after one thermal time x {growth:.4f}")

# Power-law loads: locate the null from the solved circuit response.
for exponent in (0.5, 2.0):
    scale = (U / 2) / i**exponent
    circuit = make_circuit(lambda current: scale * current**exponent)

    def excess_response(fraction):
        current = ((1 - fraction) * U / scale)**(1 / exponent)
        temp = AMBIENT + RTH * current * fraction * U
        return ambient_response(circuit, bias_for(current, temp), temp) - 1

    expected = exponent / (1 + exponent)
    found = brentq(excess_response, expected - 0.08, expected + 0.08,
                   xtol=1e-8)
    assert abs(found - expected) < 2e-4
    print(f"load drop ~ I^{exponent:.1f}: null at V/U = {found:.4f}")

# Two equal fingers share the load but have their own temperatures.
R_SELF, R_MUTUAL = 6000.0, 2000.0


def finger_balance(temps, offset):
    currents = 0.5 * junction_current(temps, vbe)
    heats = currents * (U - R * currents.sum())
    rise = R_SELF * heats + R_MUTUAL * heats[::-1]
    return temps - AMBIENT - offset - rise


def finger_response(pattern):
    step = 0.01
    ends = [fsolve(finger_balance, np.array([T, T]) + sign * step * pattern,
                   args=(sign * step * pattern,), xtol=1e-12)
            for sign in (1, -1)]
    for end, sign in zip(ends, (1, -1)):
        assert np.max(np.abs(finger_balance(
            end, sign * step * pattern))) < 1e-8
    return (ends[0][0] - ends[1][0]) / (2 * step)


common = finger_response(np.array([1.0, 1.0]))
opposite = finger_response(np.array([1.0, -1.0]))
finger_gain = (R_SELF - R_MUTUAL) * slope / 2 * v
assert abs(common - 1) < 2e-4
assert abs(opposite * (1 - finger_gain) - 1) < 1e-3
print(f"finger self/mutual resistance {R_SELF:.0f}/{R_MUTUAL:.0f} K/W")
print(f"finger response: common {common:.4f}, opposite {opposite:.3f}")
print(f"opposite-mode loop gain {finger_gain:.3f}")

# Neglected heat sources leave a small gain at half supply.
BETA, R_COUPLING = 100.0, 50.0
cases = (("base-current heat", lambda c: vbe * c / BETA,
          RTH * slope * vbe / BETA),
         ("heat from load", lambda c: R_COUPLING / RTH * R * c**2,
          R_COUPLING * slope * 2 * R * i))
print(f"current gain {BETA:.0f}, load coupling {R_COUPLING:.0f} K/W")
for name, extra, residual in cases:
    response = ambient_response(make_circuit(resistor, extra=extra), vbe, T)
    assert abs(response * (1 - residual) - 1) < 2e-4
    print(f"residual loop gain, {name}: {residual:.4f}")

# Conductivity proportional to T^-1.3, matched to the same operating point.
POWER = 1.3
conduction = peak / (AMBIENT**(1 - POWER) - T**(1 - POWER))


def silicon_flow(temp, ambient):
    return conduction * (ambient**(1 - POWER) - temp**(1 - POWER))


hot_response = ambient_response(loaded, vbe, T, silicon_flow, AMBIENT)
hot_ratio = gm_ratio(loaded, vbe, T, silicon_flow)
assert abs(hot_response - (T / AMBIENT)**POWER) < 2e-4
assert abs(hot_ratio - 1) < 2e-4
print(f"conductivity ~ T^-{POWER}: dT/dTa={hot_response:.4f}, "
      f"gm ratio={hot_ratio:.5f}")

# Size other effects with rough assumed device parameters. Avalanche excess
# and open-base breakdown use a power law with assumed exponent 4. Both are
# uncertain: an exponent of 3 puts open-base breakdown below the supply.
TCR, R_EMITTER, BV_CBO, AREA_UM2, DOPING = 1e-3, 2.0, 20.0, 10.0, 5e16
load_drift = -RTH * i**2 * R * TCR
density = i / (AREA_UM2 * 1e-8)
onset = sc.e * DOPING * 1e7
print(f"load warmed 1 K (drift {TCR:.0e}/K): transistor {load_drift:+.4f} K")
print(f"emitter resistance {R_EMITTER:.0f} ohm multiplies slope by "
      f"{1/(1+R_EMITTER*i/(KB*T)):.3f}")
print(f"avalanche excess at {v:.1f} V, 20 V-class junction: "
      f"{((v-vbe)/BV_CBO)**4:.1e}")
print(f"junction breakdown {BV_CBO:.0f} V, open-base breakdown "
      f"{BV_CBO/BETA**0.25:.1f} V")
print(f"emitter area {AREA_UM2:.0f} um2, collector doping {DOPING:.0e} cm^-3")
print(f"current density {density/1e3:.1f} kA/cm2, base-widening onset "
      f"{onset/1e3:.1f} kA/cm2")
assert U < BV_CBO / BETA**0.25 and density < onset
print("success")
```

Running it gives:

```
supply 5.0 V, load 1000 ohm, ambient 300 K
thermal resistance 4000 K/W, gap parameter 1.20 eV
saturation current at 300 K: 1.0e-17 A
V=1.00 V I=4.00 mA P=4.00 mW T=316.0 K G=-2.423 dT/dTa=0.2921 gm ratio=0.2921
V=1.75 V I=3.25 mA P=5.69 mW T=322.8 K G=-0.980 dT/dTa=0.5050 gm ratio=0.5050
V=2.50 V I=2.50 mA P=6.25 mW T=325.0 K G=+0.000 dT/dTa=1.0000 gm ratio=1.0000
V=3.25 V I=1.75 mA P=5.69 mW T=322.8 K G=+0.548 dT/dTa=2.2119 gm ratio=2.2119
V=4.00 V I=1.00 mA P=4.00 mW T=316.0 K G=+0.658 dT/dTa=2.9274 gm ratio=2.9274
with Early voltage 50 V, half supply: dT/dTa=1.00000, gm ratio=1.00000
Early effect multiplies current slope by 0.955
largest loop gain on load line 0.674 at V=3.81 V
half-supply bias V_BE 0.8218 V, temperature rise 25.00 K
relative current slope 5.079 %/K
current slope at fixed bias 0.1270 mA/K
current change -10 %: heat change -1.00 %
current change +10 %: heat change -1.00 %
second derivative d2T/dTa2: -0.1290 1/K
ambient change -1 K: transistor change -1.070 K
ambient change +1 K: transistor change +0.940 K
loop gain at fixed 2.5 V: 1.270
resistive load: disturbance after one thermal time x 0.3679
fixed voltage: disturbance after one thermal time x 1.3096
load drop ~ I^0.5: null at V/U = 0.3333
load drop ~ I^2.0: null at V/U = 0.6667
finger self/mutual resistance 6000/2000 K/W
finger response: common 1.0000, opposite 2.738
opposite-mode loop gain 0.635
current gain 100, load coupling 50 K/W
residual loop gain, base-current heat: 0.0042
residual loop gain, heat from load: 0.0317
conductivity ~ T^-1.3: dT/dTa=1.1097, gm ratio=1.00000
load warmed 1 K (drift 1e-03/K): transistor -0.0250 K
emitter resistance 2 ohm multiplies slope by 0.849
avalanche excess at 2.5 V, 20 V-class junction: 5.0e-05
junction breakdown 20 V, open-base breakdown 6.3 V
emitter area 10 um2, collector doping 5e+16 cm^-3
current density 25.0 kA/cm2, base-widening onset 80.1 kA/cm2
success
```
